\section{How the statistical time lag responds to light, voltage, pressure and surface}

A parallel-plate plasma-processing chamber is filled with CO$_2$ and has a gold-coated cathode whose exposed face is (111). Weak ultraviolet light releases single electrons from the gold. At $t=0$ a voltage $V$ is switched on across the gap $d$. How does the mean wait for breakdown change if one condition is altered: the photon rate, the wavelength, the voltage, the pressure $p$, or the electron yield $\gamma$ per ion?

\subsection*{Premises}

The field $V/d$ is uniform and undisturbed by space charge. Each electron ionizes with probability $\alpha$ per unit length, independently of its past, and none is lost by attachment. Every positive ion reaches the cathode, where it independently releases one electron with probability $\gamma$ and none otherwise. No other process supplies secondary electrons. Breakdown means that the chain of avalanches never dies out. The lag $t$ runs from the voltage step to the release of the first electron whose chain survives; the subsequent growth time of the current is not included.

\subsection*{From one electron to the lag}

Under these premises the number $N$ of electrons reaching the anode from one cathode electron follows the Yule--Furry law,
\begin{equation}
\Pr(N)=\frac{1}{\bar n}\left(1-\frac{1}{\bar n}\right)^{N-1},\qquad \bar n=e^{\alpha d},\quad N\ge 1 .
\end{equation}
The avalanche leaves $N-1$ ions. Averaging $(1-\gamma+\gamma s)^{N-1}$ over this law gives the generating function of the number of secondary electrons,
\begin{equation}
G(s)=\frac{1}{1+\mu(1-s)},\qquad \mu=\gamma\left(e^{\alpha d}-1\right),
\end{equation}
where $\mu=G'(1)$ is the mean number of successors per electron.

Let $q_n$ be the probability that the chain has died out by generation $n$, with the initial electron as generation zero. Then $q_0=0$ and $q_{n+1}=G(q_n)$. For $\mu\neq1$, induction gives
\begin{equation}
q_n=\frac{\mu^n-1}{\mu^{n+1}-1},
\end{equation}
while $q_n=n/(n+1)$ for $\mu=1$. As $n\to\infty$, $q_n$ tends to $1/\mu$ for $\mu>1$ and to 1 for $\mu\le1$. The breakdown probability per initial electron is therefore Wijsman's result,
\begin{equation}
P=\begin{cases}1-1/\mu, & \mu>1,\\ 0, & \mu\le 1.\end{cases}
\end{equation}

Let initial electrons leave the cathode as a Poisson process of rate $Y$, and let their chains be independent. Successful electrons then form a Poisson process of rate $YP$. The probability of still waiting at time $t$ is the Laue law, and its integral over time is the mean lag for $P>0$:
\begin{equation}
S(t)=e^{-YPt},\qquad \tau=\int_0^\infty S(t)\,dt=\frac{1}{YP}.
\end{equation}

\subsection*{The model gap}

The ionization coefficient is taken in Townsend's form,
\begin{equation}
\alpha=Ap\,e^{-x},\qquad x=\frac{Bpd}{V},
\end{equation}
with assumed constants $A=$ 15 m$^{-1}$\,Pa$^{-1}$ and $B=$ 350 V\,m$^{-1}$\,Pa$^{-1}$. The initial conditions are $p=$ 250 Pa, $d=$ 10 mm and $V=$ 400 V, with an assumed $\gamma=$ 0.02.

Light of wavelength 220 nm is assumed to release $Y=$ 20 electrons per second. At a fixed photon rate, the model assumes the low-temperature Fowler form
\begin{equation}
Y\propto (hc/\lambda-\phi)^2\quad (hc/\lambda>\phi),\qquad Y=0\quad\text{otherwise}.
\end{equation}
The threshold is set by the compiled work function of Au(111), $\phi=$ 5.33 eV (Patra 2017). There is no other source of initial electrons, and $Y$ does not depend on $V$, $p$ or $\gamma$.

\subsection*{Prediction by reasoning}

\textbf{Photon rate doubled.} One-photon emission doubles $Y$. The fate of each electron is unchanged, so $P$ stays fixed and $\tau$ halves.

\textbf{Wavelength increased to 225 nm.} Each photon has less energy above the threshold. Thus $Y$ falls and $\tau$ rises, again at fixed $P$. Beyond $hc/\phi=$ 232.6 nm the model has no initial electrons and no breakdown.

\textbf{Voltage raised to 408 V.} A smaller $x$ increases $\alpha$, hence $\mu$ and $P$. The lag falls.

\textbf{Pressure raised to 255 Pa.} The prefactor $Ap$ grows, but the exponential shrinks. At fixed $V$ and $d$,
\begin{equation}
\frac{\partial\ln\alpha}{\partial\ln p}=1-x .
\end{equation}
Initially $x=$ 2.19, which exceeds 1, and $x$ grows with $p$. Thus $\alpha$ falls throughout the change, and the lag rises.

\textbf{Ion-induced yield lowered.} Since $\mu\propto\gamma$, the lag rises and diverges as $\mu$ approaches 1 from above. The critical yield is $1/(e^{\alpha d}-1)=$ 0.0151. Lowering $\gamma$ to 0.016 leaves breakdown possible; lowering it to 0.014 does not.

The relative strength of small changes follows by differentiating $\tau=\mu/[Y(\mu-1)]$ for $\mu>1$:
\begin{equation}
\frac{\partial\ln\tau}{\partial\ln Y}=-1,\qquad
\frac{\partial\ln\tau}{\partial\ln\gamma}=-\frac{1}{\mu-1},
\end{equation}
\begin{equation}
\frac{\partial\ln\tau}{\partial\ln V}=-Kx,\qquad
\frac{\partial\ln\tau}{\partial\ln p}=K(x-1),\qquad
K=\frac{(\mu+\gamma)\,\alpha d}{\mu(\mu-1)} .
\end{equation}
At the initial point the slopes with respect to $\gamma$, $V$ and $p$ are −3.09, −28.9 and 15.7. For equal small relative changes, voltage therefore acts most strongly, followed by pressure, ion-induced yield and photon rate.

\subsection*{Calculation}

The initial gap has $\alpha d=$ 4.21, $\mu=$ 1.32 and $P=$ 0.244, so $\tau=$ 205 ms. The slopes depend on $\mu$, so the finite changes below are calculated from the full formulas. Each row alters one condition of the initial gap; $\tau_0$ is the initial mean lag, and $S$ is evaluated at $t=$ 0.5 s.

\begin{center}
\begin{tabular}{lccccc}
Condition & $Y$ (s$^{-1}$) & $\mu$ & $P$ & $\tau/\tau_0$ & $S$\\ \hline
Initial & 20 & 1.32 & 0.244 & 1 & 0.0867\\
Photon rate doubled & 40.0 & 1.32 & 0.244 & 0.500 & 0.00752\\
$\lambda=$ 225 nm & 6.97 & 1.32 & 0.244 & 2.87 & 0.427\\
$V=$ 408 V & 20 & 1.60 & 0.373 & 0.655 & 0.0239\\
$p=$ 255 Pa & 20 & 1.20 & 0.164 & 1.49 & 0.194\\
$\gamma=$ 0.016 & 20 & 1.06 & 0.0556 & 4.40 & 0.573\\
$\gamma=$ 0.014 & 20 & 0.927 & 0 & no breakdown & 1
\end{tabular}
\end{center}

The signs agree with the reasoning. The voltage and pressure changes have the same relative size, 2\%, but opposite effects on the lag. To match the voltage change by light alone, the photon rate would have to rise by a factor of 1.53.

The two ways of shortening the lag have different limits. Because $P<1$, raising the voltage at fixed $Y$ cannot bring $\tau$ down to $1/Y=$ 50.0 ms. More light lowers $1/Y$ itself. Conversely, when $\mu\le1$, more light still gives no breakdown: every additional electron starts a chain that dies out.